# Noise and bias in two-cell extrapolation of charged defect energies: test program

```python
"""
Result under test: for energies E(L) = E_inf - A/L computed in two cubic cells
of edge L1 and L2, independent errors of standard deviation s give the
extrapolated E_inf an error s*sqrt(L1^2 + L2^2)/(L2 - L1).
For 1.0 and 1.5 nm this is sqrt(13)*s.

Symbols: A = alpha q^2 e^2/(2 eps), alpha the simple-cubic Madelung constant,
q the defect charge in units of e, eps the static permittivity, width the
standard deviation (per axis) of a Gaussian defect charge, B the coefficient of
the 1/L^3 term that this width causes. Energies in eV, lengths in nm.
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)
e2 = const.e / (4 * math.pi * const.epsilon_0) * 1e9      # eV nm
k_boltz = const.k / const.e                               # eV/K

# Chosen model parameters (rough values for an amorphous oxide semiconductor;
# width and relax_volume are assumed, not derived for a material)
L1, L2, L3 = 1.0, 1.5, 2.0
s = 0.05
q, eps, width = 2, 12.0, 0.15
E_inf = 1.0
temperature = 600.0
bulk_modulus_GPa, relax_volume = 100.0, 0.01
mode_energy, softening, n_modes = 0.040, 0.20, 3
cells = np.array([L1, L2])
kT = k_boltz * temperature


def intercept(lengths, energies):
    """Least-squares straight line in 1/L, evaluated at 1/L = 0."""
    return np.polyfit(1 / np.asarray(lengths), energies, 1)[1]


def image_energy(L, w):
    """Periodic minus isolated energy of a unit Gaussian charge, e^2 = eps = 1."""
    n = np.arange(-16, 17)
    nx, ny, nz = np.meshgrid(n, n, n, indexing="ij")
    n2 = (nx**2 + ny**2 + nz**2).ravel()
    G2 = (2 * math.pi / L)**2 * n2[n2 > 0]
    periodic = 2 * math.pi / L**3 * np.sum(np.exp(-G2 * w**2) / G2)
    return periodic - 1 / (2 * math.sqrt(math.pi) * w)


def madelung_real_space(reach=8):
    """Sum over neutral cells (point charge minus uniform unit cube)."""
    t, wt = np.polynomial.legendre.leggauss(8)
    t, wt = t / 2, wt / 2
    X, Y, Z = np.meshgrid(t, t, t, indexing="ij")
    W = (wt[:, None, None] * wt[None, :, None] * wt[None, None, :]).ravel()
    points = np.column_stack([X.ravel(), Y.ravel(), Z.ravel()])
    # own cube: the integral of 1/r reduces to an integral over one face
    face = np.sum(np.outer(wt, wt) / np.sqrt(0.25 + t[:, None]**2 + t**2))
    own_cube = 1.5 * face
    others = 0.0
    span = range(-reach, reach + 1)
    for i in span:
        centres = np.array([(i, j, k) for j in span for k in span
                            if (i, j, k) != (0, 0, 0)], float)
        d = np.sqrt(((centres[:, None, :] - points[None])**2).sum(-1))
        others += np.sum(1 / np.linalg.norm(centres, axis=1) - (1 / d) @ W)
    # pi/6 is the cell average of the potential of such a lattice
    return own_cube + math.pi / 6 - others


# ---- electrostatics behind the 1/L law ----
w_small = 0.08
alpha = -2 * (image_energy(1.0, w_small) - 2 * math.pi * w_small**2)
alpha_direct = madelung_real_space()
assert abs(alpha - alpha_direct) < 1e-3     # truncated real-space sum
A = alpha * q**2 * e2 / (2 * eps)
B = 2 * math.pi * q**2 * e2 * width**2 / eps
E_cells = np.array([E_inf + q**2 * e2 / eps * image_energy(L, width)
                    for L in cells])
assert np.allclose(E_cells, E_inf - A / cells + B / cells**3, atol=1e-4)

# ---- noise of the extrapolated energy ----
weight1, weight2 = -L1 / (L2 - L1), L2 / (L2 - L1)
s_inf = s * math.hypot(L1, L2) / (L2 - L1)
N = 400000
line = (E_inf - A / cells)[:, None]
normal = rng.standard_normal((2, N))
fit_normal = np.polyfit(1 / cells, line + s * normal, 1)
flat = rng.uniform(-1, 1, (2, N)) * s * math.sqrt(3)
assert abs(fit_normal[1].std() / s_inf - 1) < 0.01
assert abs(intercept(cells, line + flat).std() / s_inf - 1) < 0.01
assert abs(fit_normal[1].mean() - E_inf) < 0.002

corners = [intercept(cells, np.array(c) * s)
           for c in itertools.product([-1, 1], repeat=2)]
worst = s * (L1 + L2) / (L2 - L1)
assert abs(max(corners) - worst) < 1e-10
unlucky = intercept(cells, line[:, 0] + np.array([s, -s]))
assert abs(unlucky - (E_inf - worst)) < 1e-10

chance = math.erf(s / (s_inf * math.sqrt(2)))
assert abs(np.mean(abs(fit_normal[1] - E_inf) < s) - chance) < 0.005

rho = 0.5
s_corr = s * math.sqrt(13 - 12 * rho)
paired = np.array([normal[0],
                   rho * normal[0] + math.sqrt(1 - rho**2) * normal[1]])
assert abs(intercept(cells, line + s * paired).std() / s_corr - 1) < 0.01

s_large = s * (L1 / L2)**1.5
s_selfavg = math.hypot(weight1 * s, weight2 * s_large)
scaled = normal * np.array([[s], [s_large]])
assert abs(intercept(cells, line + scaled).std() / s_selfavg - 1) < 0.01

# ---- the amplification comes from the fitted slope ----
x = 1 / cells
s_slope = s * math.sqrt(2) / abs(x[0] - x[1])
part_mean, part_slope = s / math.sqrt(2), x.mean() * s_slope
assert abs(fit_normal[0].std() / s_slope - 1) < 0.01
assert abs(math.hypot(part_mean, part_slope) - s_inf) < 1e-12
mean_energy = (line + s * normal).mean(axis=0)
assert abs(np.corrcoef(mean_energy, fit_normal[0])[0, 1]) < 0.01


def known_slope_noise(slope_error):
    """Spread when A comes from theory with its own independent error."""
    A_used = A + slope_error * rng.standard_normal(N)
    return (line + s * normal + A_used / cells[:, None]).mean(axis=0).std()


slope_error_10 = 0.10 * A
s_known_10 = math.hypot(part_mean, x.mean() * slope_error_10)
assert abs(known_slope_noise(0.0) / part_mean - 1) < 0.01
assert abs(known_slope_noise(slope_error_10) / s_known_10 - 1) < 0.01
assert abs(known_slope_noise(s_slope) / s_inf - 1) < 0.01
assert known_slope_noise(0.8 * s_slope) < s_inf < known_slope_noise(1.2 * s_slope)

# ---- remedies: larger cell, third cell, more structures ----
s_wide = s * math.hypot(L1, L3) / (L3 - L1)
wide = np.array([L1, L3])
assert abs(intercept(wide, s * normal).std() / s_wide - 1) < 0.01
three = np.array([L1, L2, L3])
x3 = 1 / three
s_three = s * math.sqrt(1 / 3 + x3.mean()**2 / np.sum((x3 - x3.mean())**2))
noise3 = s * rng.standard_normal((3, N))
assert abs(intercept(three, noise3).std() / s_three - 1) < 0.01


def best_split(total):
    """Smallest intercept noise over all ways to share the structures."""
    return min((s * math.sqrt(weight1**2 / n + weight2**2 / (total - n)), n)
               for n in range(1, total))


total = next(t for t in range(2, 200) if best_split(t)[0] <= s * (1 + 1e-12))
s_best, n_small = best_split(total)
n_large = total - n_small
assert abs(n_small / n_large - L1 / L2) < 1e-12
assert abs(total - ((L1 + L2) / (L2 - L1))**2) < 1e-9
sample = np.array([(s * rng.standard_normal((n, 20000))).mean(axis=0)
                   for n in (n_small, n_large)])
assert abs(intercept(cells, sample).std() / s_best - 1) < 0.03

# ---- systematic errors from 1/L^3 terms ----
cubic_factor = -(L1 + L2) / (L1**2 * L2**2)
bias_charge = intercept(cells, E_cells) - E_inf
assert abs(bias_charge - B * cubic_factor) < 5e-4
bias_known = float(np.mean(E_cells + A / cells)) - E_inf
assert abs(bias_known - B * np.mean(1 / cells**3)) < 1e-4

K = bulk_modulus_GPa * 1e9 / const.e * 1e-27              # eV/nm^3
# Energy of a cell held at fixed size minus that of a relaxed cell with the same
# number of atoms. This is not the full elastic finite-size error: relative to an
# isolated defect in an isotropic solid with Poisson's ratio nu, the 1/L^3 term
# is (1 + nu)/(3*(1 - nu)) times this one. At nu = 0.3 the factor is 0.62 and the
# intercept shifts by about -0.021 eV.
elastic = np.array([quad(lambda v: K * v / L**3, 0, relax_volume)[0]
                    for L in cells])
elastic_coeff = K * relax_volume**2 / 2
bias_elastic = intercept(cells, elastic)
assert abs(bias_elastic - elastic_coeff * cubic_factor) < 1e-9

# ---- thermodynamics ----
factor_inf, factor_single = math.exp(s_inf / kT), math.exp(s / kT)
conc = np.exp(-fit_normal[1] / kT)
upper = np.quantile(conc, 0.5 * (1 + math.erf(1 / math.sqrt(2))))
assert abs(upper / np.median(conc) / factor_inf - 1) < 0.05


def mode_free_energy(quantum):
    levels = (np.arange(2000) + 0.5) * quantum
    return -kT * math.log(np.sum(np.exp(-levels / kT)))


soft = mode_energy * (1 - softening)
vib_shift = n_modes * (mode_free_energy(soft) - mode_free_energy(mode_energy))
closed = n_modes * kT * math.log(math.sinh(soft / (2 * kT))
                                 / math.sinh(mode_energy / (2 * kT)))
assert abs(vib_shift - closed) < 1e-9
assert abs(intercept(cells, E_cells + vib_shift)
           - intercept(cells, E_cells) - vib_shift) < 1e-9


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("small cell edge L1", L1, "nm", 1)
show("large cell edge L2", L2, "nm", 1)
show("noise s of each energy", s, "eV", 2)
show("defect charge q", q, "e", 0)
show("static permittivity", eps, "", 0)
show("defect charge width", width, "nm", 2)
show("chosen E_inf", E_inf, "eV", 1)
show("e^2", e2, "eV nm", 4)
show("Madelung constant, reciprocal sum", alpha, "", 4)
show("Madelung constant, real-space sum", alpha_direct, "", 4)
show("slope coefficient A", A, "eV nm")
show("cubic coefficient B", B, "eV nm^3", 4)
show("E(L1), noise-free, pure 1/L law", line[0, 0], "eV")
show("E(L2), noise-free, pure 1/L law", line[1, 0], "eV")
show("weight of E(L1)", weight1, "", 1)
show("weight of E(L2)", weight2, "", 1)
show("amplification factor", s_inf / s)
show("noise of E_inf, formula", s_inf, "eV", 4)
show("noise of E_inf, random trials", fit_normal[1].std(), "eV", 4)
show("worst case if s is a hard bound", worst, "eV")
show("E_inf from errors +s at L1, -s at L2", unlucky, "eV")
show("chance of error below s (Gaussian)", 100 * chance, "percent", 1)
show("noise of E_inf, correlation 0.5", s_corr, "eV")
show("noise at L2 if it falls as L^-1.5", s_large, "eV", 4)
show("noise of E_inf in that case", s_selfavg, "eV")
show("noise of fitted A", s_slope, "eV nm")
show("same, relative to A", 100 * s_slope / A, "percent", 0)
show("part of noise from mean energy", part_mean, "eV", 4)
show("part of noise from fitted slope", part_slope, "eV", 4)
show("noise, A from theory with 10% error", s_known_10, "eV", 4)
show("third cell edge L3", L3, "nm", 1)
show("noise of E_inf from L1 and L3", s_wide, "eV")
show("noise of E_inf from L1, L2, L3", s_three, "eV")
show("structures needed to return to s", total, "", 0)
show("of these at L1", n_small, "", 0)
show("of these at L2", n_large, "", 0)
show("bias from charge width, fitted slope", bias_charge, "eV")
show("bias from charge width, exact A", bias_known, "eV")
show("bulk modulus", bulk_modulus_GPa, "GPa", 0)
show("relaxation volume", relax_volume, "nm^3", 2)
show("elastic cost of holding small cell fixed", elastic[0], "eV")
show("intercept shift from this cost alone", bias_elastic, "eV")
show("temperature", temperature, "K", 0)
show("kT", kT, "eV", 4)
show("concentration factor for s", factor_single, "", 1)
show("concentration factor for noise of E_inf", factor_inf, "", 0)
show("mode energy before softening", 1000 * mode_energy, "meV", 0)
show("vibrational shift, 3 modes 20% softer", vib_shift, "eV")
print("done: every assertion held")
```

Output:

```
small cell edge L1: 1.0 nm
large cell edge L2: 1.5 nm
noise s of each energy: 0.05 eV
defect charge q: 2 e
static permittivity: 12
defect charge width: 0.15 nm
chosen E_inf: 1.0 eV
e^2: 1.4400 eV nm
Madelung constant, reciprocal sum: 2.8373
Madelung constant, real-space sum: 2.8374
slope coefficient A: 0.681 eV nm
cubic coefficient B: 0.0679 eV nm^3
E(L1), noise-free, pure 1/L law: 0.319 eV
E(L2), noise-free, pure 1/L law: 0.546 eV
weight of E(L1): -2.0
weight of E(L2): 3.0
amplification factor: 3.606
noise of E_inf, formula: 0.1803 eV
noise of E_inf, random trials: 0.1802 eV
worst case if s is a hard bound: 0.250 eV
E_inf from errors +s at L1, -s at L2: 0.750 eV
chance of error below s (Gaussian): 21.8 percent
noise of E_inf, correlation 0.5: 0.132 eV
noise at L2 if it falls as L^-1.5: 0.0272 eV
noise of E_inf in that case: 0.129 eV
noise of fitted A: 0.212 eV nm
same, relative to A: 31 percent
part of noise from mean energy: 0.0354 eV
part of noise from fitted slope: 0.1768 eV
noise, A from theory with 10% error: 0.0669 eV
third cell edge L3: 2.0 nm
noise of E_inf from L1 and L3: 0.112 eV
noise of E_inf from L1, L2, L3: 0.104 eV
structures needed to return to s: 25
of these at L1: 10
of these at L2: 15
bias from charge width, fitted slope: -0.075 eV
bias from charge width, exact A: 0.044 eV
bulk modulus: 100 GPa
relaxation volume: 0.01 nm^3
elastic cost of holding small cell fixed: 0.031 eV
intercept shift from this cost alone: -0.035 eV
temperature: 600 K
kT: 0.0517 eV
concentration factor for s: 2.6
concentration factor for noise of E_inf: 33
mode energy before softening: 40 meV
vibrational shift, 3 modes 20% softer: -0.036 eV
done: every assertion held
```
